# Stochastic heating of electrons by a slowly oscillating hard wall: test program

```python
"""Stochastic heating of electrons by an oscillating hard wall.
Result under test: S = m n vbar u0^2 / 2 for u0 << vt, where
  S     cycle-averaged power per area given to the electrons
  m, n  electron mass; density of the full Maxwellian (both halves)
  vbar  mean speed sqrt(8 T/(pi m));  vt = sqrt(T/m);  T is an energy
  u0    velocity amplitude of the wall;  eps = u0/vt
Velocities are positive toward the wall.  The incident stream is steady.
Trajectories use units: wall amplitude = 1, angular frequency = 1, m = 1,
so that u0 = 1, and s = u/u0 is the incident speed.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad


def bounce(speeds, phases=400, steps=1000):
    """Follow electrons from the plane x = -1 until they leave for good.
    Returns final velocity and wall velocity at first hit, (speed, phase)."""
    speeds = np.asarray(speeds, dtype=float)
    dt = 2 * np.pi / steps
    v = np.repeat(speeds, phases)
    t = np.tile((np.arange(phases) + 0.5) * 2 * np.pi / phases, len(speeds))
    x = -np.ones_like(v)
    final = np.full(v.size, np.nan)
    first = np.full(v.size, np.nan)
    label = np.arange(v.size)
    for _ in range(20 * steps):
        t = t + dt
        x = x + v * dt
        wall_x, wall_v = np.sin(t), np.cos(t)
        hit = np.nonzero((x > wall_x) & (v > wall_v))[0]
        if hit.size:
            # go back to the crossing, reflect there, finish the step
            back = (x[hit] - wall_x[hit]) / (v[hit] - wall_v[hit])
            back = np.clip(back, 0.0, dt)
            w_hit = np.cos(t[hit] - back)
            v[hit] = 2 * w_hit - v[hit]
            x[hit] = np.sin(t[hit] - back) + v[hit] * back
            new = np.isnan(first[label[hit]])
            first[label[hit][new]] = w_hit[new]
        gone = (x < -1) & (v < 0)
        if gone.any():
            final[label[gone]] = v[gone]
            keep = ~gone
            x, v, t, label = x[keep], v[keep], t[keep], label[keep]
        if label.size == 0:
            break
    assert label.size == 0, "some electrons never left"
    shape = (len(speeds), phases)
    return final.reshape(shape), first.reshape(shape)


def trajectory_heating(eps):
    """Flux average over the incident Maxwellian, from trajectories:
    mean gain / (2 m u0^2) and mean squared change / (2 m u0 vt)^2."""
    h = 0.05
    slow = np.arange(h / 2, 3, h)
    node, weight = np.polynomial.legendre.leggauss(40)
    top = 8 / eps
    fast = 3 + (node + 1) * (top - 3) / 2
    s = np.concatenate([slow, fast])
    ds = np.concatenate([np.full(slow.size, h), weight * (top - 3) / 2])
    share = eps**2 * s * np.exp(-(eps * s)**2 / 2) * ds
    assert abs(share.sum() - 1) < 1e-4
    final, _ = bounce(s)
    change = (final**2 - s[:, None]**2) / 2
    limit = 2 + np.maximum(s, 1)
    assert np.all(np.abs(final) <= limit[:, None] + 0.02)
    mean = np.sum(share * change.mean(axis=1)) / 2
    square = np.sum(share * (change**2).mean(axis=1)) * eps**2 / 4
    return mean, square


# --- mean gain at fixed incident speed, and bias of the hit phases
table_s = np.array([0.1, 0.5, 1.0, 1.5, 2.0, 3.0, 5.0, 10.0, 30.0])
final, first = bounce(table_s)
gain = ((final**2 - table_s[:, None]**2) / 2).mean(axis=1) / 2
single = table_s >= 3
assert np.all(np.abs(gain[single] - 1) < 2e-3)
mean_w = first.mean(axis=1)
assert np.all(np.abs(mean_w[single] * table_s[single] + 0.5) < 2e-3)
head_on_part = -2 * table_s * mean_w / 2
recoil_part = 2 * (first**2).mean(axis=1) / 2
assert np.all(np.abs(recoil_part[single] - 0.5) < 2e-3)

# --- incident flux from the velocity distribution (vt = 1, n = 1)
speed_pdf = lambda c: np.sqrt(2 / np.pi) * c**2 * np.exp(-c**2 / 2)
mean_speed = quad(lambda c: c * speed_pdf(c), 0, 12)[0]
f1 = lambda u: np.exp(-u**2 / 2) / np.sqrt(2 * np.pi)
flux_1 = quad(lambda u: u * f1(u), 0, 12)[0]
assert abs(mean_speed - np.sqrt(8 / np.pi)) < 1e-8
assert abs(flux_1 - mean_speed / 4) < 1e-8


# --- pressure on the moving wall; the Maxwellian may drift with alpha*w
def pressure(w, alpha=0.0):
    return 2 * quad(lambda u: (u - w)**2 * f1(u - alpha * w), w, w + 14,
                    epsabs=1e-12, epsrel=1e-11)[0]


small = 0.01
slope = (pressure(small) - pressure(-small)) / (2 * small)
assert abs(pressure(0.0) - 1) < 1e-8
assert abs(slope + 4 * flux_1) < 1e-3
amp = 0.05
wall = amp * np.cos((np.arange(32) + 0.5) * 2 * np.pi / 32)
drift_factor = {}
for alpha in (0.0, 0.5, 1.0):
    work = -np.mean([w * pressure(w, alpha) for w in wall])
    drift_factor[alpha] = work / (mean_speed * amp**2 / 2)
    assert abs(drift_factor[alpha] - (1 - alpha)) < amp**2

# --- worked example, SI units
m, e = const.m_e, const.e
density, T_eV, amplitude, frequency = 1e16, 3.0, 1e-3, 13.56e6
T = T_eV * e
u0 = 2 * np.pi * frequency * amplitude
vt = np.sqrt(T / m)
vbar = np.sqrt(8 * T / (np.pi * m))
eps_example = u0 / vt
flux = density * vbar / 4
heating = m * density * vbar * u0**2 / 2

# --- total heating from trajectories for several wall speeds
ratios = {}
for eps in (0.05, 0.1, 0.2, eps_example):
    ratios[eps] = trajectory_heating(eps)
    bound = 5.25 * (1 - np.exp(-4.5 * eps**2))
    assert abs(ratios[eps][0] - 1) < bound + 1e-3
assert abs(ratios[0.05][1] - 1) < 3 * 0.05**2

print("Mean gain per electron / (2 m u0^2), from trajectories:")
for s, g in zip(table_s, gain):
    print(f"  u/u0 = {s:5.1f}: {g:.4f}")
i = int(np.argmin(np.abs(table_s - 10)))
print(f"At u/u0 = 10: head-on part {head_on_part[i]:.4f}, "
      f"recoil part {recoil_part[i]:.4f}")
print("Heating from trajectories / (m n vbar u0^2/2), and")
print("mean squared energy change / (2 m u0 vt)^2:")
for eps, (mean, square) in ratios.items():
    print(f"  u0/vt = {eps:.4f}: {mean:.5f}, {square:.5f}")
print(f"Pressure slope dp/dw at w=0, units n m vt: {slope:.4f}")
print(f"  -4 flux, same units: {-4 * flux_1:.4f}")
print(f"Heating factor for Maxwellian drifting with alpha*w, "
      f"u0/vt = {amp}:")
for alpha, factor in drift_factor.items():
    print(f"  alpha = {alpha:.1f}: {abs(factor):.4f}")
print("Worked example")
print(f"  density n = {density:.2e} m^-3")
print(f"  temperature T = {T_eV:.2f} eV")
print(f"  wall amplitude = {amplitude * 1e3:.2f} mm")
print(f"  frequency = {frequency / 1e6:.2f} MHz")
print(f"  wall velocity amplitude u0 = {u0:.4e} m/s")
print(f"  thermal speed vt = {vt:.4e} m/s")
print(f"  mean speed vbar = {vbar:.4e} m/s")
print(f"  u0/vt = {eps_example:.4f}")
print(f"  incident flux = {flux:.4e} m^-2 s^-1")
print(f"  flux share with u < 3 u0 = "
      f"{1 - np.exp(-4.5 * eps_example**2):.4f}")
print(f"  mean gain 2 m u0^2 = {2 * m * u0**2 / e:.4f} eV")
print(f"  rms change 2 m u0 vt = {2 * m * u0 * vt / e:.4f} eV")
print(f"  peak reversible power n T u0 = {density * T * u0:.2f} W/m^2")
print(f"  average heating, formula = {heating:.3f} W/m^2")
print(f"  the same = {heating * 0.1:.4f} mW/cm^2")
print(f"  average heating, trajectories = "
      f"{heating * ratios[eps_example][0]:.3f} W/m^2")
print("done: every assertion held")
```

Output:

```
Mean gain per electron / (2 m u0^2), from trajectories:
  u/u0 =   0.1: 0.4629
  u/u0 =   0.5: 1.0299
  u/u0 =   1.0: 1.0429
  u/u0 =   1.5: 1.0700
  u/u0 =   2.0: 1.0670
  u/u0 =   3.0: 1.0000
  u/u0 =   5.0: 1.0000
  u/u0 =  10.0: 1.0000
  u/u0 =  30.0: 1.0000
At u/u0 = 10: head-on part 0.5000, recoil part 0.5000
Heating from trajectories / (m n vbar u0^2/2), and
mean squared energy change / (2 m u0 vt)^2:
  u0/vt = 0.0500: 1.00031, 1.00281
  u0/vt = 0.1000: 1.00123, 1.01124
  u0/vt = 0.2000: 1.00471, 1.04485
  u0/vt = 0.1173: 1.00169, 1.01546
Pressure slope dp/dw at w=0, units n m vt: -1.5958
  -4 flux, same units: -1.5958
Heating factor for Maxwellian drifting with alpha*w, u0/vt = 0.05:
  alpha = 0.0: 1.0003
  alpha = 0.5: 0.5000
  alpha = 1.0: 0.0000
Worked example
  density n = 1.00e+16 m^-3
  temperature T = 3.00 eV
  wall amplitude = 1.00 mm
  frequency = 13.56 MHz
  wall velocity amplitude u0 = 8.5200e+04 m/s
  thermal speed vt = 7.2639e+05 m/s
  mean speed vbar = 1.1592e+06 m/s
  u0/vt = 0.1173
  incident flux = 2.8979e+21 m^-2 s^-1
  flux share with u < 3 u0 = 0.0600
  mean gain 2 m u0^2 = 0.0825 eV
  rms change 2 m u0 vt = 0.7038 eV
  peak reversible power n T u0 = 409.52 W/m^2
  average heating, formula = 38.325 W/m^2
  the same = 3.8325 mW/cm^2
  average heating, trajectories = 38.389 W/m^2
done: every assertion held
```
